# Largest equilibrium coexistence width of a clamped transforming film: verification in Python

```python
"""
Result under test: a clamped film that transforms with in-plane biaxial strain e
has an equilibrium coexistence width of at most 2 M e^2 / DS, provided that both
phases have the same elastic moduli, the misfit does not depend on temperature
and wall energy is neglected. Under these conditions the bound is reached
by a fine compatible mixture; a single incompatible strain gives a smaller width.
M = Y/(1-nu): biaxial modulus; DS: entropy change per volume (high minus low phase);
x: fraction of low-temperature phase; T0: stress-free transition temperature;
ez: out-of-plane transformation strain; misfit: in-plane strain of the parent film.
Voigt order: xx, yy, zz, yz, xz, xy with engineering shears; z is the film normal.
"""
import numpy as np
from scipy.optimize import brentq

# Rough parameters, SI units
M, nu = 200e9, 0.3
e, ez = -0.004, 0.008
DS, T0 = 0.7e6, 340.0
h, h_sub = 1000e-9, 500e-6
gamma = 0.02            # wall energy, J/m^2
misfit = 0.001
dalpha = -1.0e-5        # substrate minus film thermal expansion, 1/K
mod_ratio = 1.10        # low-phase modulus / high-phase modulus

Y = M * (1 - nu)
mu = Y / (2 * (1 + nu))
lam = Y * nu / ((1 + nu) * (1 - 2 * nu))
Yp = Y / (1 - nu**2)
C = np.diag([2 * mu] * 3 + [mu] * 3)
C[:3, :3] += lam
root_C = np.linalg.cholesky(C).T
FREE = np.eye(6)[:, [2, 3, 4]]   # mean out-of-plane strains are free


def dyad(n):
    """Matrix taking a jump vector a to the strain sym(a n)."""
    nx, ny, nz = n
    return np.array([[nx, 0, 0], [0, ny, 0], [0, 0, nz],
                     [0, nz, ny], [nz, 0, nx], [ny, nx, 0]], float)


def minimum_energy(weights, eigenstrains, maps, m=0.0):
    """Minimize elastic energy over all kinematically allowed phase strains."""
    mean = np.array([m, m, 0, 0, 0, 0])
    rows, rhs = [], []
    for w, s, A in zip(weights, eigenstrains, maps):
        rows.append(np.sqrt(w / 2) * root_C @ A)
        rhs.append(np.sqrt(w / 2) * root_C @ (s - mean))
    A, b = np.vstack(rows), np.concatenate(rhs)
    q = np.linalg.lstsq(A, b, rcond=None)[0]
    return float(np.sum((A @ q - b)**2))


phi = np.arctan(np.sqrt(-2 * e / ez))
D1 = dyad([np.sin(phi), 0, np.cos(phi)])
D2 = dyad([0, np.sin(phi), np.cos(phi)])
D3 = dyad([1 / np.sqrt(2), 1 / np.sqrt(2), 0])
V1 = np.array([2 * e, 0, ez, 0, 0, 0])
V2 = np.array([0, 2 * e, ez, 0, 0, 0])
V_single = np.array([e, e, ez, 0, 0, 0])
Z, PARENT = np.zeros((6, 3)), np.zeros(6)


def two_variant_energy(x, m=0.0, share=0.5):
    s = share
    maps = [np.hstack([FREE, -x * D1, Z, (1 - s) * D3]),
            np.hstack([FREE, (1 - x) * D1, Z, (1 - s) * D3]),
            np.hstack([FREE, Z, -x * D2, -s * D3]),
            np.hstack([FREE, Z, (1 - x) * D2, -s * D3])]
    weights = [s * (1 - x), s * x, (1 - s) * (1 - x), (1 - s) * x]
    return minimum_energy(weights, [PARENT, V1, PARENT, V2], maps, m)


def single_strain_energy(x, theta):
    D = dyad([np.sin(theta), 0, np.cos(theta)])
    maps = [np.hstack([FREE, -x * D]), np.hstack([FREE, (1 - x) * D])]
    return minimum_energy([1 - x, x], [PARENT, V_single], maps)


def window(x, energy):
    """Temperatures where the global minimum leaves x=0 and reaches x=1."""
    start = T0 - np.min((energy[1:] - energy[0]) / x[1:]) / DS
    finish = T0 - np.max((energy[-1] - energy[:-1]) / (1 - x[:-1])) / DS
    return start, finish


# Mixtures: energies and temperature windows from direct minimization
x = np.linspace(0, 1, 101)
dx = x[1]
U = M * e**2
width = 2 * U / DS
E_two = np.array([two_variant_energy(v) for v in x])
E_mis = np.array([two_variant_energy(v, misfit) for v in x])
assert np.allclose(E_two, U * x**2, rtol=1e-8, atol=1e-8 * U)
assert np.allclose(E_mis, M * (misfit - x * e)**2, rtol=1e-8, atol=1e-8 * U)
for share in (0.3, 0.45, 0.6):
    assert two_variant_energy(0.6, 0.0, share) > two_variant_energy(0.6) * 1.001
start, finish = window(x, E_two)
start_m, finish_m = window(x, E_mis)
shift = 2 * M * e * misfit / DS
# The finite x grid narrows a quadratic window by the fraction dx
assert abs((start - finish) / width - 1) < 1.2 * dx
assert abs((start_m - finish_m) / width - 1) < 1.2 * dx
assert abs(start_m - (T0 + shift)) < dx * width

theta = np.radians(np.arange(0, 91))
E_all = np.array([[single_strain_energy(v, t) for t in theta] for v in x])
E_single = E_all.min(axis=1)
B_min = Y * e**2 / 2
width_single = (1 + nu) * U / DS
assert np.all(E_all >= U * x[:, None]**2 - 1e-8 * U)
assert np.allclose(E_all[:, 0], U * x, rtol=1e-8, atol=1e-8 * U)
assert np.allclose(E_single, U * x**2 + B_min * x * (1 - x),
                   rtol=0.003, atol=1e-8 * U)
start_s, finish_s = window(x, E_single)
# Angle grid adds a small error to the x-grid error
assert abs((start_s - finish_s) / width_single - 1) < 1.8 * dx
best_angle = np.degrees(theta[np.argmin(E_all[50])])


# Relaxation of one lateral harmonic in a film on a deep substrate
def R_phase(q):
    return (1 - np.exp(-2 * q) * (1 - 2 * q + 2 * q**2)) / (4 * q)


def R_twin(q):
    return (1 - np.exp(-2 * q)) / (2 * q)


def harmonic_energy(q, eigen, n_film=200, n_sub=200):
    """Finite-element energy per film volume; film thickness 1, wave number q."""
    z = np.concatenate([np.linspace(0, 1, n_film + 1),
                        1 + np.linspace(0, 10 / q, n_sub + 1)[1:]])
    K = np.zeros((3 * len(z), 3 * len(z)))
    f = np.zeros(3 * len(z))
    for i, d in enumerate(np.diff(z)):
        ids = slice(3 * i, 3 * i + 6)
        for g in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            B = np.zeros((6, 6))
            for j, (N, dN) in enumerate([((1 - g) / 2, -1 / d),
                                         ((1 + g) / 2, 1 / d)]):
                c = 3 * j
                B[0, c] = q * N
                B[2, c + 2] = dN
                B[3, c + 1] = dN
                B[4, c], B[4, c + 2] = dN, -q * N
                B[5, c + 1] = q * N
            K[ids, ids] += B.T @ C @ B * d / 2
            if i < n_film:
                f[ids] += B.T @ C @ eigen * d / 2
    u = np.linalg.solve(K[:-3, :-3], f[:-3])
    return (eigen @ C @ eigen - f[:-3] @ u) / 4


nn, nt = np.eye(6)[0], np.eye(6)[5]
fe_rows = []
for q in (0.5, 2.0, 6.0):
    fe_p = harmonic_energy(q, nn) / (Yp / 4)
    fe_t = harmonic_energy(q, nt) / (mu / 4)
    # Linear elements limit the accuracy to a few parts in a thousand
    assert abs(fe_p / R_phase(q) - 1) < 0.01
    assert abs(fe_t / R_twin(q) - 1) < 0.01
    fe_rows.append((q, R_phase(q), fe_p, R_twin(q), fe_t))
bad = np.array([1, 1, -nu, 0, 0, 0])
wide_limit = harmonic_energy(0.01, bad) / (M / 2)
fine_limit = harmonic_energy(60.0, bad) / (Y / 4)
# Finite q leaves corrections of order q or 1/q
assert abs(wide_limit - 1) < 0.04 and abs(fine_limit - 1) < 0.04

# Wall energy against closure energy, vertical walls and ez = 0
n = np.arange(1, 400, 2)
periods = np.geomspace(h / 50, 50 * h, 2000)
Q = 2 * np.pi * h * n[None, :] / periods[:, None]
phase_cost = (2 * gamma / periods + 0.5 * Yp * (2 * e)**2
              * (2 / (np.pi * n)**2 * R_phase(Q)).sum(axis=1))
twin_cost = (2 * gamma / periods + 2 * mu * e**2
             * (8 / (np.pi * n)**2 * R_twin(Q)).sum(axis=1))
ip, it = np.argmin(phase_cost), np.argmin(twin_cost)
assert 0 < ip < len(periods) - 1 and 0 < it < len(periods) - 1
band_period = 4 * periods[ip]
band_cost = (2 * mu * (e / 2)**2
             * np.sum(8 / (np.pi * n)**2 * R_twin(2 * np.pi * h * n / band_period)))


# Unequal moduli: uniform-stress estimate from constrained minimization
def series_energy(v):
    A = np.array([[2 * (1 - v), 0, 1 - v], [0, 2 * v * mod_ratio, v],
                  [1 - v, v, 0]])
    s, r, _ = np.linalg.solve(A, [0, 0, -v])
    return (1 - v) * s**2 + v * mod_ratio * r**2


d = 1e-4
slope_end = (series_energy(1 - d) - series_energy(1 - 2 * d)) / d
slope_start = (series_energy(2 * d) - series_energy(d)) / d
mod_factor = (slope_end - slope_start) / 2
assert abs(mod_factor - mod_ratio * (1 + mod_ratio) / 2) < 1e-3


# Thermal mismatch: locate both ends from the free-energy slope
def slope(T, v):
    def F(y):
        return y * DS * (T - T0) + M * (dalpha * (T - T0) - y * e)**2
    return (F(v + 1e-3) - F(v - 1e-3)) / 2e-3


width_thermal = (brentq(slope, T0 - 60, T0 + 60, args=(0.0,))
                 - brentq(slope, T0 - 60, T0 + 60, args=(1.0,)))
assert abs(width_thermal / (2 * U / (DS - 2 * M * e * dalpha)) - 1) < 1e-6

# Substrate free to stretch and bend, same modulus as the film
t = h / h_sub
A = np.array([[1 + t, t / 2], [t / 2, 1 / 12 + t / 4]])
stretch, bend = np.linalg.solve(A, [t, t / 2])
film_strain = stretch + bend / 2
compliance_loss = film_strain
assert abs(compliance_loss / (4 * t) - 1) < 0.02

print(f"Biaxial modulus M = {M/1e9:.0f} GPa; Poisson ratio = {nu:.2f}")
print(f"Young modulus Y = {Y/1e9:.0f} GPa; shear modulus = {mu/1e9:.1f} GPa")
print(f"In-plane strain e = {100*e:.2f} %; out-of-plane ez = {100*ez:.2f} %")
print(f"Entropy change DS = {DS/1e6:.2f} MJ/(m^3 K); T0 = {T0:.1f} K")
print(f"Latent heat DS*T0 = {DS*T0/1e6:.0f} MJ/m^3")
print(f"Film thickness = {h*1e9:.0f} nm; substrate = {h_sub*1e6:.0f} um")
print(f"Elastic energy M e^2 = {U/1e6:.3f} MJ/m^3")
print(f"Upper width 2 M e^2/DS = {width:.3f} K")
print(f"Upper-width finish temperature = {T0-width:.3f} K")
print(f"Fraction at 336 K, compatible film = {(T0-336)/width:.4f}")
print(f"Grid-minimized compatible width = {start-finish:.3f} K")
print(f"Fraction grid step = {dx:.3f}")
print(f"Phase-wall normal from film normal = {np.degrees(phi):.1f} deg")
print(f"Single-strain least B = {B_min/1e6:.3f} MJ/m^3")
print(f"Single-strain width (1+nu) M e^2/DS = {width_single:.3f} K")
print(f"Single-strain start = {T0-B_min/DS:.3f} K")
print(f"Single-strain finish = {T0-B_min/DS-width_single:.3f} K")
print(f"Grid-minimized single-strain width = {start_s-finish_s:.3f} K")
print(f"Best single-strain laminate angle = {best_angle:.0f} deg")
print(f"Shift for misfit {100*misfit:.2f} % = {shift:.3f} K")
for q, rp, fp, rt, ft in fe_rows:
    print(f"q={q:.1f}: R phase {rp:.4f} (FE {fp:.4f}), twin {rt:.4f} (FE {ft:.4f})")
print(f"Incompatible strain, wide limit FE/formula = {wide_limit:.4f}")
print(f"Incompatible strain, fine limit FE/formula = {fine_limit:.4f}")
print(f"Wall energy = {gamma*1e3:.0f} mJ/m^2")
print(f"Phase-stripe period at x=1/2 = {periods[ip]*1e9:.0f} nm")
print(f"Phase-stripe cost / DS = {phase_cost[ip]/DS:.3f} K")
print(f"Twin period at x=1 = {periods[it]*1e9:.0f} nm")
print(f"Twin cost / DS = {twin_cost[it]/DS:.3f} K")
print(f"Variant-band period assumed at x=1/2 = {band_period*1e9:.0f} nm")
print(f"Variant-band elastic cost / DS = {band_cost/DS:.3f} K")
print(f"Low/high phase modulus ratio = {mod_ratio:.2f}")
print(f"Width change from modulus ratio = {100*(mod_factor-1):.1f} %")
print(f"Thermal expansion difference = {dalpha*1e6:.1f} ppm/K")
print(f"Width with thermal mismatch = {width_thermal:.3f} K")
print(f"Width change from thermal mismatch = {100*(width_thermal/width-1):.2f} %")
print(f"Strain relaxed by substrate = {100*compliance_loss:.2f} %")
print(f"Film stress after transformation = {-M*e/1e6:.0f} MPa (tension positive)")
print(f"Stored elastic energy per area = {U*h:.2f} J/m^2")
print("PASS")
```

Printed output:

```
Biaxial modulus M = 200 GPa; Poisson ratio = 0.30
Young modulus Y = 140 GPa; shear modulus = 53.8 GPa
In-plane strain e = -0.40 %; out-of-plane ez = 0.80 %
Entropy change DS = 0.70 MJ/(m^3 K); T0 = 340.0 K
Latent heat DS*T0 = 238 MJ/m^3
Film thickness = 1000 nm; substrate = 500 um
Elastic energy M e^2 = 3.200 MJ/m^3
Upper width 2 M e^2/DS = 9.143 K
Upper-width finish temperature = 330.857 K
Fraction at 336 K, compatible film = 0.4375
Grid-minimized compatible width = 9.051 K
Fraction grid step = 0.010
Phase-wall normal from film normal = 45.0 deg
Single-strain least B = 1.120 MJ/m^3
Single-strain width (1+nu) M e^2/DS = 5.943 K
Single-strain start = 338.400 K
Single-strain finish = 332.457 K
Grid-minimized single-strain width = 5.883 K
Best single-strain laminate angle = 41 deg
Shift for misfit 0.10 % = -2.286 K
q=0.5: R phase 0.4080 (FE 0.4081), twin 0.6321 (FE 0.6321)
q=2.0: R phase 0.1136 (FE 0.1136), twin 0.2454 (FE 0.2454)
q=6.0: R phase 0.0417 (FE 0.0417), twin 0.0833 (FE 0.0833)
Incompatible strain, wide limit FE/formula = 0.9872
Incompatible strain, fine limit FE/formula = 1.0078
Wall energy = 20 mJ/m^2
Phase-stripe period at x=1/2 = 979 nm
Phase-stripe cost / DS = 0.117 K
Twin period at x=1 = 584 nm
Twin cost / DS = 0.195 K
Variant-band period assumed at x=1/2 = 3915 nm
Variant-band elastic cost / DS = 0.157 K
Low/high phase modulus ratio = 1.10
Width change from modulus ratio = 15.5 %
Thermal expansion difference = -10.0 ppm/K
Width with thermal mismatch = 9.357 K
Width change from thermal mismatch = 2.34 %
Strain relaxed by substrate = 0.79 %
Film stress after transformation = 800 MPa (tension positive)
Stored elastic energy per area = 3.20 J/m^2
PASS
```
